# Tunnel splitting of an easy-axis spin in a transverse field: a program that tests the result

```python
"""
Ground-doublet tunnel splitting of an easy-axis spin in a transverse field.

Hamiltonian: H = -D Sz^2 - h Sx, D > 0, h = g muB Bx, dimensionless spin S.
Result under test, for h much smaller than D:
    gap = 8 D S^2 / (2S)! * (h / 2D)^(2S)
          * [1 - (S+1) h^2 / (2 (2S-1)^2 D^2) + ...]   (bracket for S >= 1)
The integer n = 2S is the number of links between m = -S and m = +S.
Matrices are ordered by increasing m. Example energies are in meV.
"""
import math
import numpy as np
import mpmath as mp
from scipy import constants as const
from scipy.integrate import quad

mp.mp.dps = 70


def spin_matrices(n):
    """Return Sz, Sx and the raising operator for spin n/2."""
    sz = np.diag(np.arange(n + 1) - n / 2)
    raising = np.zeros((n + 1, n + 1))
    for k in range(n):
        raising[k + 1, k] = math.sqrt((k + 1) * (n - k))
    return sz, (raising + raising.T) / 2, raising


def precise_gap(n, D, h):
    """Lowest gap by high-precision diagonalization."""
    D, h = mp.mpf(D), mp.mpf(h)
    H = mp.zeros(n + 1)
    for k in range(n + 1):
        H[k, k] = -D * (mp.mpf(k) - mp.mpf(n) / 2) ** 2
    for k in range(n):
        H[k, k + 1] = H[k + 1, k] = -h / 2 * mp.sqrt((k + 1) * (n - k))
    levels = sorted(mp.eigsy(H, eigvals_only=True))
    return levels[1] - levels[0]


def leading_gap(n, D, h):
    D, h = mp.mpf(D), mp.mpf(h)
    return 2 * D * n**2 / mp.factorial(n) * (h / (2 * D)) ** n


def correction_coefficient(n):
    S = n / 2
    return (S + 1) / (2 * (2 * S - 1) ** 2)


def double_gap(H):
    levels = np.linalg.eigvalsh(H)
    return levels[1] - levels[0]


# The matrices obey the angular momentum algebra.
for n in (1, 4, 5):
    sz, sx, raising = spin_matrices(n)
    sy = (raising - raising.T) / 2j
    assert np.allclose(sx @ sy - sy @ sx, 1j * sz, atol=1e-12)

# Exponent, prefactor and first correction against diagonalization.
x = mp.mpf("0.001")
scaling = []
for n in range(1, 11):
    gap = precise_gap(n, 1, x)
    exponent = mp.log(precise_gap(n, 1, 2 * x) / gap) / mp.log(2)
    ratio = gap / leading_gap(n, 1, x)
    assert abs(exponent - n) < 2e-5
    assert abs(ratio - 1) < 5e-6
    if n >= 2:
        measured = float((1 - ratio) / x**2)
        assert abs(measured / correction_coefficient(n) - 1) < 1e-4
        if n in (2, 3, 4, 10):
            scaling.append((n / 2, float(exponent), measured))

# Exact elimination of interior states, at a field that is not tiny.
for n in (2, 4, 5):
    sz, sx, _ = spin_matrices(n)
    H = -sz @ sz - 0.4 * sx
    levels = np.linalg.eigvalsh(H)
    for E, sign in ((levels[0], 1), (levels[1], -1)):
        block = E * np.eye(n - 1) - H[1:-1, 1:-1]
        G = np.linalg.inv(block)
        A_left = H[0, 0] + H[0, 1] ** 2 * G[0, 0]
        A_right = H[-1, -1] + H[-1, -2] ** 2 * G[-1, -1]
        B = H[0, 1] * G[0, -1] * H[-2, -1]
        B_chain = np.prod(np.diag(H, 1)) / np.linalg.det(block)
        assert abs(A_left - A_right) < 1e-10
        assert abs(B / B_chain - 1) < 1e-8 and B < 0
        assert abs(E - A_left - sign * B) < 1e-10

# Worked example: round model parameters.
meV = const.e * 1e-3
muB = const.physical_constants["Bohr magneton"][0] / meV
muN = const.physical_constants["nuclear magneton"][0]
hbar = const.hbar / meV
kB = const.k / meV
n, S, D, g, field, temperature = 4, 2.0, 2.0, 2.0, 1.0, 1.0
h = g * muB * field
sz, sx, raising = spin_matrices(n)
H = -D * sz @ sz - h * sx
gap = float(precise_gap(n, D, h))
gap_lead = float(leading_gap(n, D, h))
links = -np.diag(H, 1)
denominators = D * (S**2 - np.diag(sz)[1:-1] ** 2)
amplitude = np.prod(links) / np.prod(denominators)
assert abs(2 * amplitude / gap_lead - 1) < 1e-12

# Time evolution in all five states tests the reversal time.
reversal_time = math.pi * hbar / gap
levels, vectors = np.linalg.eigh(H)
phases = np.exp(-1j * (levels - levels[0]) * reversal_time / hbar)
transfer = abs(np.sum(vectors[-1] * phases * vectors[0])) ** 2
assert transfer > 0.995

# A longitudinal field adds a bias in quadrature.
Bz_equal = gap / (2 * S * g * muB)
biased_gap = double_gap(H - g * muB * Bz_equal * sz)
assert abs(biased_gap / (math.sqrt(2) * gap) - 1) < 5e-3
bias_tilt = 2 * S * g * muB * field * math.sin(math.radians(1))
angle_equal = math.asin(Bz_equal / field)

# One boron nucleus: rough moment and distance, on-axis dipole field.
moment_rough, distance_rough = 2.7, 0.2e-9
B_nuclear = (const.mu_0 / (4 * math.pi) * 2 * moment_rough * muN
             / distance_rough**3)
bias_nuclear = 2 * S * g * muB * B_nuclear
max_transfer = gap**2 / (gap**2 + bias_nuclear**2)

# Rhombic anisotropy E (Sx^2 - Sy^2), with E one percent of D.
E_rhombic = 0.01 * D
rhombic = E_rhombic * (raising @ raising + raising.T @ raising.T) / 2
rhombic_zero_field = double_gap(-D * sz @ sz + rhombic)
assert abs(rhombic_zero_field / (3 * E_rhombic**2 / D) - 1) < 1e-3
rhombic_gap = double_gap(H + rhombic)

# Threefold anisotropy; its m=-2 to m=1 element is one percent of D.
cubic = raising @ raising @ raising
threefold = sz @ (cubic + cubic.T) + (cubic + cubic.T) @ sz
threefold *= 0.01 * D / abs(threefold[3, 0])
assert double_gap(-D * sz @ sz + threefold) < 1e-12
threefold_gap = double_gap(H + threefold)

# Metal electrons: golden-rule dephasing against scattering phases.
J_rho = 0.01
dephasing = 2 * math.pi * S**2 * J_rho**2 * kB * temperature
phase_difference = 2 * math.atan(math.pi * J_rho * S / 2)


def coherence_loss(u):
    f = 1 / (1 + math.exp(u))
    return -math.log(abs(1 - f + f * np.exp(2j * phase_difference)))


integral = quad(coherence_loss, -40, 40, points=[0], epsabs=1e-12)[0]
scattering_dephasing = 2 * kB * temperature * integral / (2 * math.pi)
assert abs(scattering_dephasing / dephasing - 1) < 0.01
J_rho_equal = J_rho * math.sqrt(gap / dephasing)

first_excitation = 3 * D
excited_weight = math.exp(-first_excitation / (kB * temperature))

print("Scaling test at h/D = 0.001 and 0.002")
for spin, exponent, coefficient in scaling:
    print(f"S={spin:.1f}: exponent {exponent:.5f},"
          f" correction coefficient {coefficient:.5f}")
print(f"Example: S = {S:.0f}, g = {g:.0f}, D = {D:.1f} meV,"
      f" Bx = {field:.1f} T")
print(f"Zeeman energy h = {h:.5f} meV; h/(2D) = {h/(2*D):.6f}")
print(f"Barrier D S^2 = {D*S**2:.1f} meV")
print("Link strengths (meV):", " ".join(f"{v:.5f}" for v in links))
print("Energy denominators (meV):",
      " ".join(f"{v:.1f}" for v in denominators))
print(f"Tunnel amplitude |B| = {amplitude*1e6:.4f} neV")
print(f"Leading splitting = {gap_lead*1e6:.4f} neV")
print(f"Diagonalized splitting = {gap*1e6:.4f} neV")
print(f"Reversal time = {reversal_time*1e6:.4f} microseconds")
print(f"Transfer probability at that time = {transfer:.5f}")
print("Field sweep, S = 2")
for B in (0.5, 1.0, 2.0, 4.0, 8.0):
    hb = g * muB * B
    exact, lead = precise_gap(n, D, hb), leading_gap(n, D, hb)
    corrected = 1 - correction_coefficient(n) * (hb / D) ** 2
    if B <= 4:
        assert abs(float(exact / lead) - corrected) < 2e-3
    print(f"{B:.1f} T: diagonalized {float(exact)*1e6:.5g} neV,"
          f" ratio to leading {float(exact/lead):.5f},"
          f" predicted ratio {corrected:.5f}")
print("Spin comparison at same D and 1 T")
for links_count in (2, 3, 4, 5, 6):
    value = float(precise_gap(links_count, D, h)) * 1e6
    print(f"S={links_count/2:.1f}: splitting {value:.4g} neV")
print("Neglected effects, S = 2 at 1 T")
print(f"Longitudinal field giving bias = splitting: {Bz_equal*1e6:.3f} uT")
print(f"Tilt giving bias = splitting: {angle_equal*1e6:.3f} microrad")
print(f"Bias from 1 degree tilt: {bias_tilt*1e6:.1f} neV")
print(f"Boron inputs (rough): {moment_rough:.1f} nuclear magnetons,"
      f" {distance_rough*1e9:.1f} nm")
print(f"One boron nucleus: field {B_nuclear*1e3:.2f} mT,"
      f" bias {bias_nuclear*1e6:.0f} neV")
print(f"Two-state peak transfer, nuclear moment frozen along z: {max_transfer:.2e}")
print(f"Rhombic E = {E_rhombic:.3f} meV: gap {rhombic_zero_field*1e6:.1f}"
      f" neV at 0 T, {rhombic_gap*1e6:.1f} neV at 1 T")
print(f"Threefold element {abs(threefold[3,0]):.3f} meV:"
      f" gap {threefold_gap*1e6:.4f} neV at 1 T")
print(f"Metal electrons: J rho = {J_rho:.3f}, T = {temperature:.1f} K,"
      f" hbar*dephasing rate {dephasing*1e6:.1f} neV")
print(f"Same from scattering phases: {scattering_dephasing*1e6:.1f} neV")
print(f"J rho giving dephasing = splitting: {J_rho_equal:.2e}")
print(f"First excitation 3D = {first_excitation:.1f} meV;"
      f" Boltzmann factor {excited_weight:.2e}")
print("no test failed")
```

It prints:

```
Scaling test at h/D = 0.001 and 0.002
S=1.0: exponent 2.00000, correction coefficient 1.00000
S=1.5: exponent 3.00000, correction coefficient 0.31250
S=2.0: exponent 4.00000, correction coefficient 0.16667
S=5.0: exponent 10.00000, correction coefficient 0.03704
Example: S = 2, g = 2, D = 2.0 meV, Bx = 1.0 T
Zeeman energy h = 0.11577 meV; h/(2D) = 0.028942
Barrier D S^2 = 8.0 meV
Link strengths (meV): 0.11577 0.14179 0.14179 0.11577
Energy denominators (meV): 6.0 8.0 6.0
Tunnel amplitude |B| = 0.9355 neV
Leading splitting = 1.8710 neV
Diagonalized splitting = 1.8700 neV
Reversal time = 1.1058 microseconds
Transfer probability at that time = 0.99917
Field sweep, S = 2
0.5 T: diagonalized 0.11692 neV, ratio to leading 0.99986, predicted ratio 0.99986
1.0 T: diagonalized 1.87 neV, ratio to leading 0.99944, predicted ratio 0.99944
2.0 T: diagonalized 29.869 neV, ratio to leading 0.99777, predicted ratio 0.99777
4.0 T: diagonalized 474.7 neV, ratio to leading 0.99107, predicted ratio 0.99107
8.0 T: diagonalized 7389.9 neV, ratio to leading 0.96427, predicted ratio 0.96426
Spin comparison at same D and 1 T
S=1.0: splitting 6679 neV
S=1.5: splitting 145.3 neV
S=2.0: splitting 1.87 neV
S=2.5: splitting 0.01692 neV
S=3.0: splitting 0.0001175 neV
Neglected effects, S = 2 at 1 T
Longitudinal field giving bias = splitting: 4.038 uT
Tilt giving bias = splitting: 4.038 microrad
Bias from 1 degree tilt: 8081.7 neV
Boron inputs (rough): 2.7 nuclear magnetons, 0.2 nm
One boron nucleus: field 0.34 mT, bias 158 neV
Two-state peak transfer, nuclear moment frozen along z: 1.40e-04
Rhombic E = 0.020 meV: gap 600.0 neV at 0 T, 491.0 neV at 1 T
Threefold element 0.020 meV: gap 1.9257 neV at 1 T
Metal electrons: J rho = 0.010, T = 1.0 K, hbar*dephasing rate 216.6 neV
Same from scattering phases: 216.4 neV
J rho giving dephasing = splitting: 9.29e-04
First excitation 3D = 6.0 meV; Boltzmann factor 5.77e-31
no test failed
```
